# Relaxation time and DC conductivity from one complex Drude conductivity: verification in Python

```python
# Result under test: for one Drude relaxation time, a complex conductivity
# sigma = s1 + i*s2 at angular frequency w > 0 (fields vary as exp(-i*w*t))
# gives tau = s2/(w*s1) and sigma_DC = |sigma|^2/s1.
# tau: relaxation time; weight: Drude weight sigma_DC/tau; d: film thickness.
# Internal units are SI; printed units are stated on every line.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def recover(sigma, w):
    return sigma.imag / (w * sigma.real), abs(sigma)**2 / sigma.real


# Time-domain experiment in scaled units: separate AC and DC simulations.
def simulate_ac(weight, tau, w):
    start, period, count = 40 * tau, 2 * np.pi / w, 400
    times = start + period * np.arange(count) / count
    run = solve_ivp(lambda t, j: weight * np.cos(w * t) - j / tau,
                    (0, start + period), [0.0], t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    max_step=period / 20)
    return 2 * np.mean(run.y[0] * np.exp(1j * w * times))


def simulate_dc(weight, tau):
    run = solve_ivp(lambda t, j: weight - j / tau, (0, 40 * tau), [0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return run.y[0, -1]


worst_recovery = 0.0
for weight, tau, w in [(2.0, 1.0, 0.1), (0.7, 1.5, 0.8), (3.0, 0.6, 5.0)]:
    tau_found, dc_found = recover(simulate_ac(weight, tau, w), w)
    dc_simulated = simulate_dc(weight, tau)
    worst_recovery = max(worst_recovery, abs(tau_found / tau - 1),
                         abs(dc_found / dc_simulated - 1))
assert worst_recovery < 1e-6

# Parallel channels: the one-frequency estimate must not exceed the DC sum.
rng = np.random.default_rng(4)
for _ in range(300):
    weights, taus = rng.uniform(0.1, 2, 4), rng.uniform(0.05, 5, 4)
    total = np.sum(weights * taus / (1 - 1j * taus))
    assert recover(total, 1.0)[1] < np.sum(weights * taus)
two_taus = np.array([0.5, 5.0])
two_channel = np.sum(two_taus / (1 - 1j * two_taus))
two_channel_ratio = recover(two_channel, 1.0)[1] / np.sum(two_taus)

# Worked example: chosen input in the rough regime of a thin copper film.
frequency = 1e12
omega = 2 * np.pi * frequency
sigma = (3.00e5 + 0.35e5j) * 100
thickness = 30e-9
temperature = 300.0
fermi_velocity = 1.1e6
tau, sigma_dc = recover(sigma, omega)
sigma_second = sigma_dc / (1 - 2j * omega * tau)
plasma_ev = const.hbar * np.sqrt(sigma_dc / (tau * const.epsilon_0)) / const.e

# Sensitivity to a phase error at fixed magnitude, by central differences.
phase = np.angle(sigma)
phase_error = 0.010
plus = recover(sigma * np.exp(1j * phase_error), omega)
minus = recover(sigma * np.exp(-1j * phase_error), omega)
tau_error = (plus[0] - minus[0]) / (2 * tau)
dc_error = (plus[1] - minus[1]) / (2 * sigma_dc)
assert abs(tau_error / (2 * phase_error / np.sin(2 * phase)) - 1) < 0.02
assert abs(dc_error / (np.tan(phase) * phase_error) - 1) < 0.02

# Diffuse surfaces: response per unit Drude weight, averaged over directions.
nodes, node_weights = np.polynomial.legendre.leggauss(200)
cosines = (nodes + 1) / 2
direction_weights = node_weights / 2 * 1.5 * (1 - cosines**2)


def film_response(bulk_tau, w):
    s = 1 / bulk_tau - 1j * w
    crossing = thickness / (fermi_velocity * cosines)
    integral = 1 / s - (1 - np.exp(-s * crossing)) / (s**2 * crossing)
    return np.sum(direction_weights * integral)


def film_response_by_positions(bulk_tau, w):
    s = 1 / bulk_tau - 1j * w
    distances = thickness * (np.arange(2000) + 0.5) / 2000
    hit = distances[:, None] / (fermi_velocity * cosines)
    return np.sum(direction_weights * np.mean((1 - np.exp(-s * hit)) / s, axis=0))


interior_tau = brentq(lambda x: np.angle(film_response(x, omega)) - phase,
                      15e-15, 400e-15, xtol=1e-22)
for test_w in (0.0, omega):
    direct = film_response_by_positions(interior_tau, test_w)
    assert abs(film_response(interior_tau, test_w) / direct - 1) < 1e-4
film_weight = abs(sigma) / abs(film_response(interior_tau, omega))
film_dc = film_weight * film_response(interior_tau, 0.0).real
film_bias = sigma_dc / film_dc - 1

# Drude-Smith response per unit DC scale; x = w*tau, c = velocity persistence.
smith_c = -0.2


def smith(x, c):
    return (1 + c / (1 - 1j * x)) / (1 - 1j * x)


for x in (0.1, 1.0):
    real = quad(lambda t: np.exp(-t) * (1 + smith_c * t) * np.cos(x * t), 0, 50)[0]
    imag = quad(lambda t: np.exp(-t) * (1 + smith_c * t) * np.sin(x * t), 0, 50)[0]
    assert abs(real + 1j * imag - smith(x, smith_c)) < 1e-7
smith_x = brentq(lambda x: np.angle(smith(x, smith_c)) - phase, 0.01, 1.0)
smith_tau = smith_x / omega
smith_dc = abs(sigma) / abs(smith(smith_x, smith_c)) * (1 + smith_c)
smith_bias = sigma_dc / smith_dc - 1
assert smith_bias > 0


def smith_dc_bias(x):
    return recover(smith(x, smith_c), x)[1] / (1 + smith_c) - 1


assert abs(smith_dc_bias(0.05) / smith_dc_bias(0.025) - 4) < 0.1
low_x = 1e-3
low_ratio = recover(smith(low_x, smith_c), low_x)[0]
assert abs(low_ratio - 1) > 0.2

# Bound-electron polarization added to the free-carrier response.
bound_susceptibility = 10.0
bound_sigma = -1j * omega * const.epsilon_0 * bound_susceptibility
bound_fraction = abs(bound_sigma) / sigma.imag
bound_tau_bias = recover(sigma + bound_sigma, omega)[0] / tau - 1


# Free-standing slab: solve Maxwell boundary matching, then use sheet formula.
def sheet_apparent_sigma(d):
    k0 = omega / const.c
    k = np.sqrt(k0**2 + 1j * omega * const.mu_0 * sigma)
    q = k / k0
    forward, backward = np.exp(1j * k * d), np.exp(-1j * k * d)
    matrix = np.array([[-1, 1, 1, 0], [1, q, -q, 0],
                       [0, forward, backward, -1],
                       [0, q * forward, -q * backward, -1]], dtype=complex)
    transmission = np.linalg.solve(matrix, np.array([1, 1, 0, 0]))[3]
    impedance = const.mu_0 * const.c
    return 2 * (1 / transmission - 1) / (impedance * d)


assert abs(sheet_apparent_sigma(0.3e-9) / sigma - 1) < 1e-4
sheet_sigma = sheet_apparent_sigma(thickness)
sheet_tau, sheet_dc = recover(sheet_sigma, omega)
sheet_phase = np.angle(sheet_sigma / sigma)
sheet_phase_leading = -omega * const.mu_0 * sigma.real * thickness**2 / 6
assert abs(sheet_phase / sheet_phase_leading - 1) < 0.05
wave_number = np.sqrt((omega / const.c)**2 + 1j * omega * const.mu_0 * sigma)
skin_depth = 1 / wave_number.imag

print(f"Worst relative error, time-domain recovery: {worst_recovery:.1e}")
print(f"Input frequency: {frequency/1e12:.2f} THz")
print(f"Angular frequency: {omega:.5e} rad/s")
print(f"Input real conductivity: {sigma.real/100:.3e} S/cm")
print(f"Input imaginary conductivity: {sigma.imag/100:.3e} S/cm")
print(f"Conductivity magnitude: {abs(sigma)/100:.5e} S/cm")
print(f"Conductivity phase: {phase:.5f} rad")
print(f"omega*tau: {omega*tau:.5f} (dimensionless)")
print(f"Recovered relaxation time: {tau*1e15:.3f} fs")
print(f"Recovered DC conductivity: {sigma_dc/100:.5e} S/cm")
print(f"Recovered DC resistivity: {1e8/sigma_dc:.4f} uOhm cm")
print(f"DC excess over real part: {100*(sigma_dc/sigma.real-1):.3f} %")
print(f"Drude plasma energy: {plasma_ev:.2f} eV")
print(f"Predicted real conductivity at 2 THz: {sigma_second.real/100:.4e} S/cm")
print(f"Predicted imaginary conductivity at 2 THz: {sigma_second.imag/100:.4e} S/cm")
print(f"Assumed phase error: {phase_error*1000:.1f} mrad")
print(f"Resulting relaxation-time error: {100*tau_error:.2f} %")
print(f"Resulting DC-conductivity error: {100*dc_error:.3f} %")
print(f"Two-channel omega*tau values: {two_taus[0]:.1f}, {two_taus[1]:.1f} (equal weights)")
print(f"Two-channel estimate / true DC: {two_channel_ratio:.4f}")
print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"Rough Fermi velocity: {fermi_velocity*100:.2e} cm/s")
print(f"Mean free path from recovered tau: {fermi_velocity*tau*1e9:.1f} nm")
print(f"Field penetration depth: {skin_depth*1e9:.1f} nm")
print(f"Surface model, interior relaxation time: {interior_tau*1e15:.2f} fs")
print(f"Surface model, film DC conductivity: {film_dc/100:.5e} S/cm")
print(f"Surface model, bias of simple DC estimate: {100*film_bias:+.3f} %")
print(f"Assumed Drude-Smith c: {smith_c:.2f}")
print(f"Drude-Smith relaxation time: {smith_tau*1e15:.2f} fs")
print(f"Drude-Smith, bias of simple tau: {100*(tau/smith_tau-1):+.2f} %")
print(f"Drude-Smith, bias of simple DC estimate: {100*smith_bias:+.3f} %")
print(f"Drude-Smith apparent/true tau at omega*tau=0.001: {low_ratio:.4f}")
print(f"Rough bound susceptibility: {bound_susceptibility:.1f}")
print(f"Bound response / imaginary conductivity: {100*bound_fraction:.4f} %")
print(f"Bound-response bias of tau: {100*bound_tau_bias:+.4f} %")
print(f"Thin-sheet formula, phase shift: {sheet_phase*1000:+.2f} mrad")
print(f"Leading estimate of that phase shift: {sheet_phase_leading*1000:+.2f} mrad")
print(f"Thin-sheet formula, apparent tau: {sheet_tau*1e15:.2f} fs")
print(f"Thin-sheet formula, bias of tau: {100*(sheet_tau/tau-1):+.2f} %")
print(f"Thin-sheet formula, bias of DC estimate: {100*(sheet_dc/sigma_dc-1):+.3f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Photon energy: {const.h*frequency/const.e*1000:.2f} meV")
print(f"Thermal energy: {const.k*temperature/const.e*1000:.2f} meV")
print("PASS")
```

Printed output:

```
Worst relative error, time-domain recovery: 3.0e-12
Input frequency: 1.00 THz
Angular frequency: 6.28319e+12 rad/s
Input real conductivity: 3.000e+05 S/cm
Input imaginary conductivity: 3.500e+04 S/cm
Conductivity magnitude: 3.02035e+05 S/cm
Conductivity phase: 0.11614 rad
omega*tau: 0.11667 (dimensionless)
Recovered relaxation time: 18.568 fs
Recovered DC conductivity: 3.04083e+05 S/cm
Recovered DC resistivity: 3.2886 uOhm cm
DC excess over real part: 1.361 %
Drude plasma energy: 8.95 eV
Predicted real conductivity at 2 THz: 2.8838e+05 S/cm
Predicted imaginary conductivity at 2 THz: 6.7289e+04 S/cm
Assumed phase error: 10.0 mrad
Resulting relaxation-time error: 8.69 %
Resulting DC-conductivity error: 0.117 %
Two-channel omega*tau values: 0.5, 5.0 (equal weights)
Two-channel estimate / true DC: 0.5218
Film thickness: 30.0 nm
Rough Fermi velocity: 1.10e+08 cm/s
Mean free path from recovered tau: 20.4 nm
Field penetration depth: 86.7 nm
Surface model, interior relaxation time: 27.67 fs
Surface model, film DC conductivity: 3.04217e+05 S/cm
Surface model, bias of simple DC estimate: -0.044 %
Assumed Drude-Smith c: -0.20
Drude-Smith relaxation time: 24.66 fs
Drude-Smith, bias of simple tau: -24.71 %
Drude-Smith, bias of simple DC estimate: +0.145 %
Drude-Smith apparent/true tau at omega*tau=0.001: 0.7500
Rough bound susceptibility: 10.0
Bound response / imaginary conductivity: 0.0159 %
Bound-response bias of tau: -0.0159 %
Thin-sheet formula, phase shift: -36.10 mrad
Leading estimate of that phase shift: -35.53 mrad
Thin-sheet formula, apparent tau: 12.77 fs
Thin-sheet formula, bias of tau: -31.25 %
Thin-sheet formula, bias of DC estimate: +0.085 %
Temperature: 300 K
Photon energy: 4.14 meV
Thermal energy: 25.85 meV
PASS
```
